**Zeeman splitting and the donor ionization constant**

The program tests that $K=nN_+/N_0=(N_c/2)e^{-E_d/k_BT}$ is unchanged by Zeeman splitting when bound and free electrons share one $g$ factor, spin separates from orbital motion and the band is nondegenerate. Here $n$, $N_+$ and $N_0$ are the densities of free electrons, ionized donors and neutral donors, $N_c$ is the effective band density of states and $E_d$ the donor binding energy. Free densities come from Fermi-Dirac quadrature, and donor populations from diagonalizing the many-electron states of one site in a tilted field. The program asserts the equality of $K$ with and without field, in total and for each spin, and the ratio $\cosh x_f/\cosh x_b$ for unequal $g$ factors, where $x=g\mu_BB/2k_BT$ for free ($f$) and bound ($b$) electrons. It also asserts the link between $\partial\ln K/\partial B$ and the change of magnetic moment, the first degeneracy correction, and the failure of the spin factorization in a spin-orbit example. At 20 K and 10 T the output shows both populations polarized by 0.324 while $K$ stays at $1.08\times10^6$ cm⁻³. Splitting one population alone would change $K$ by 5 to 6 percent. The estimated orbital effects of the field, which lie outside the cancellation, multiply $K$ by roughly 0.8.

## Numerical verification

```python
"""
Result under test: K = n * N_plus / N_neutral for shallow donors is unchanged by
Zeeman splitting when bound and free electrons have equal g factors, spin separates
from orbital motion and the band electrons are nondegenerate: K = (Nc/2) exp(-Ed/kT).
n: free-electron density; N_plus, N_neutral: ionized and neutral donor densities;
Nc: effective band density of states (both spins, all valleys); Ed: donor binding;
eta = (chemical potential - band edge)/kT; x = g muB B/(2kT).
Spin label s=+1 means moment along the field, energy -s*g*muB*B/2.
Orbital effects of the field are excluded from K and sized separately.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

kB, h, hbar, e, m0 = const.k, const.h, const.hbar, const.e, const.m_e
muB = const.physical_constants["Bohr magneton"][0]

# Rough, round parameters in the regime of phosphorus in silicon
T, B, g = 20.0, 10.0, 2.0
binding_meV = 45.0
ND, NA = 1e15, 1e13                    # cm^-3
mt, ml, valleys = 0.19, 0.92, 6
pair_binding_meV = 2.0                # second electron on a donor
excited_gap_meV, excited_orbitals = 12.0, 5
g_mismatch = 1e-3
permittivity = 11.7

kT = kB * T
kT_meV = kT / e * 1e3
Ed = binding_meV / kT_meV
E_pair = pair_binding_meV / kT_meV
x = g * muB * B / (2 * kT)


def band_density(temp):
    """Effective density of states in cm^-3."""
    mass = m0 * (mt * mt * ml) ** (1 / 3)
    return 2 * valleys * (2 * np.pi * mass * kB * temp / h**2) ** 1.5 * 1e-6


Nc = band_density(T)
K_formula = Nc / 2 * np.exp(-Ed)

# Check Nc by summing Boltzmann weights over wave vectors
k_product = 1.0
for mass_ratio in (mt, mt, ml):
    k_scale = np.sqrt(2 * mass_ratio * m0 * kT) / hbar
    k_grid = np.linspace(-9 * k_scale, 9 * k_scale, 4001)
    weights = np.exp(-(hbar * k_grid) ** 2 / (2 * mass_ratio * m0 * kT))
    k_product *= weights.sum() * (k_grid[1] - k_grid[0]) / (2 * np.pi)
assert np.isclose(2 * valleys * k_product * 1e-6, Nc, rtol=1e-9)

nodes, node_weights = np.polynomial.legendre.leggauss(240)
t_nodes = 5 * (nodes + 1)              # energy/kT = t^2, t from 0 to 10
t_weights = 5 * node_weights


def fermi_integral(eta):
    """Normalized band integral with full Fermi-Dirac occupation."""
    integrand = 2 * t_nodes**2 * expit(eta - t_nodes**2)
    return 2 / np.sqrt(np.pi) * np.dot(t_weights, integrand)


def free_by_spin(eta, x_free):
    """Densities with moment along and against the field."""
    return Nc / 2 * np.array([fermi_integral(eta + x_free),
                              fermi_integral(eta - x_free)])


# Many-electron states of one donor site, with a tilted field axis
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
electron_ops = [np.kron(lower, np.eye(2)), np.kron(parity, lower)]
number_ops = [op.T @ op for op in electron_ops]
number_total = sum(number_ops)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
axis = (0.48, 0.60, 0.64)
spin_axis = sum(a * p for a, p in zip(axis, pauli))
spin_many = sum(spin_axis[i, j] * electron_ops[i].T @ electron_ops[j]
                for i in range(2) for j in range(2))


def donor_levels(x_bound):
    """Energies/kT in the sectors with zero, one and two electrons."""
    ham = (-Ed * number_total - x_bound * spin_many
           + (Ed - E_pair) * number_ops[0] @ number_ops[1])
    counts = np.rint(np.diag(number_total)).astype(int)
    sectors = [np.flatnonzero(counts == q) for q in range(3)]
    return [np.linalg.eigvalsh(ham[np.ix_(ix, ix)]) for ix in sectors]


def neutral_by_spin(eta, x_bound):
    """N_neutral/N_plus by spin; lowest level has moment along the field."""
    empty, single, _ = donor_levels(x_bound)
    return np.exp(eta - single + empty[0])


def K_definition(eta, x_free, x_bound):
    return free_by_spin(eta, x_free).sum() / neutral_by_spin(eta, x_bound).sum()


def polarization(pair):
    return (pair[0] - pair[1]) / pair.sum()


def solve_neutrality(x_free, x_bound):
    def charge(eta):
        n = free_by_spin(eta, x_free).sum()
        ionized = ND / (1 + neutral_by_spin(eta, x_bound).sum())
        return n + NA - ionized
    eta = brentq(charge, -45, -5, xtol=1e-13, rtol=1e-14)
    return eta, free_by_spin(eta, x_free).sum()


def density_formula(K):
    b = NA + K
    return 2 * K * (ND - NA) / (b + np.sqrt(b * b + 4 * K * (ND - NA)))


eta_zero, n_zero = solve_neutrality(0, 0)
eta_field, n_field = solve_neutrality(x, x)
_, n_free_only = solve_neutrality(x, 0)
_, n_bound_only = solve_neutrality(0, x)
K_zero = K_definition(eta_zero, 0, 0)
K_field = K_definition(eta_field, x, x)
K_free_only = K_definition(eta_zero, x, 0)
K_bound_only = K_definition(eta_zero, 0, x)
free_spin = free_by_spin(eta_field, x)
bound_spin = neutral_by_spin(eta_field, x)
channel_K = free_spin / bound_spin
P_free, P_bound = polarization(free_spin), polarization(bound_spin)

assert np.isclose(free_spin.sum(), Nc * np.exp(eta_field) * np.cosh(x), rtol=1e-8)
assert np.isclose(bound_spin.sum(),
                  2 * np.cosh(x) * np.exp(eta_field + Ed), rtol=1e-10)
assert np.allclose([K_zero, K_field], K_formula, rtol=1e-8)
assert np.allclose(channel_K, K_formula, rtol=1e-8)
assert np.allclose([P_free, P_bound], np.tanh(x), rtol=1e-8)
assert np.isclose(n_field, n_zero, rtol=1e-8)
assert np.isclose(n_field, density_formula(K_formula), rtol=1e-8)
assert np.isclose(eta_field - eta_zero, -np.log(np.cosh(x)), atol=1e-9)
for x_free, x_bound in ((x, 0), (0, x), (1.3, 0.4)):
    ratio = K_definition(eta_zero, x_free, x_bound) / K_zero
    assert np.isclose(ratio, np.cosh(x_free) / np.cosh(x_bound), rtol=1e-8)
assert np.isclose(n_free_only, density_formula(K_free_only), rtol=1e-8)
assert np.isclose(n_bound_only, density_formula(K_bound_only), rtol=1e-8)

# Field derivative of ln K against the difference of mean moments, unequal g
g_free, g_bound, step = 2.0, 1.0, 1e-3


def log_K(field):
    unit = muB * field / (2 * kT)
    return np.log(K_definition(eta_zero, g_free * unit, g_bound * unit))


slope = (log_K(B + step) - log_K(B - step)) / (2 * step)
unit_B = muB * B / (2 * kT)
moment_free = g_free * muB / 2 * polarization(free_by_spin(eta_zero, g_free * unit_B))
moment_bound = g_bound * muB / 2 * polarization(
    neutral_by_spin(eta_zero, g_bound * unit_B))
assert np.isclose(slope, (moment_free - moment_bound) / kT, rtol=1e-6)

# Arbitrary bound orbitals keep the spin factor; spin-orbit mixing can break it
orbital = np.array([[0, 0.3, 0.1], [0.3, 1.1, -0.4], [0.1, -0.4, 2.0]])


def partition(ham):
    return np.exp(-np.linalg.eigvalsh(ham)).sum()


orbital_spin = np.kron(orbital, np.eye(2))
zeeman_three = -x * np.kron(np.eye(3), spin_axis)
factor_orbitals = partition(orbital_spin + zeeman_three) / partition(orbital_spin)
assert np.isclose(factor_orbitals, np.cosh(x), rtol=1e-10)
spin_orbit = 1.5 * np.kron(pauli[1], pauli[0])
zeeman_two = -x * np.kron(np.eye(2), pauli[2])
factor_mixed = partition(spin_orbit + zeeman_two) / partition(spin_orbit)
assert abs(factor_mixed / np.cosh(x) - 1) > 0.01


# Degeneracy: first correction at fixed density, then a dense contrast case
def K_at_density(fill, x_common):
    eta = brentq(lambda q: free_by_spin(q, x_common).sum() / Nc - fill, -20, 10,
                 xtol=1e-13)
    return K_definition(eta, x_common, x_common)


small_fill = 0.003
for x_test in (0.0, 1.0, 2.0):
    coefficient = (1 - K_at_density(small_fill, x_test) / K_formula) / small_fill
    assert np.isclose(coefficient, (1 + np.tanh(x_test)**2) / 2**1.5, rtol=0.01)
dense_zero, dense_field = K_at_density(1.0, 0), K_at_density(1.0, x)
assert dense_field / dense_zero < 0.99

# Landau quantization, field along a valley axis, band gas nondegenerate
landau = []
for cyclotron_mass in (mt, np.sqrt(mt * ml)):
    mass = cyclotron_mass * m0
    y = hbar * e * B / mass / (2 * kT)
    level_sum = np.exp(-(2 * np.arange(400) + 1) * y).sum()
    direct = e * B / h * level_sum / (mass * kT / (2 * np.pi * hbar**2))
    assert np.isclose(direct, y / np.sinh(y), rtol=1e-10)
    landau.append(direct)
landau_factor = (2 * landau[0] + 4 * landau[1]) / 6

# Diamagnetic shift of an isotropic hydrogen-like donor
donor_mass = 3 * m0 / (2 / mt + 1 / ml)
radius = hbar / np.sqrt(2 * donor_mass * binding_meV * 1e-3 * e)
r_squared = quad(lambda r: 4 * r**4 * np.exp(-2 * r), 0, 40)[0] * radius**2
diamagnetic = e**2 * B**2 / (8 * donor_mass) * (2 / 3) * r_squared
assert np.isclose(diamagnetic, e**2 * B**2 * radius**2 / (4 * donor_mass), rtol=1e-8)
diamagnetic_factor = np.exp(diamagnetic / kT)

# Other neglected effects
_, single, double = donor_levels(x)
pair_ratio = np.exp(2 * eta_field - double[0]) / np.exp(eta_field - single).sum()
pair_formula = n_field / (2 * Nc * np.cosh(x)**2 * np.exp(-E_pair))
assert np.isclose(pair_ratio, pair_formula, rtol=1e-7)
mismatch_change = np.cosh(x * (1 + g_mismatch / g)) / np.cosh(x) - 1
excited_weight = excited_orbitals * np.exp(-excited_gap_meV / kT_meV)
charge_distance = (4 * np.pi * NA * 1e6 / 3) ** (-1 / 3)
coulomb_meV = e / (4 * np.pi * const.epsilon_0 * permittivity * charge_distance) * 1e3
overlap = (ND * 1e6) ** (1 / 3) * radius


def log_K_ratio(temp):
    K_temp = band_density(temp) / 2 * np.exp(-binding_meV * 1e-3 * e / (kB * temp))
    return np.log(K_temp / K_formula)


equivalent_dT = brentq(lambda q: log_K_ratio(q) - np.log(np.cosh(x)), T, T + 2) - T

print(f"Temperature: {T:.1f} K; field: {B:.1f} T; common g: {g:.1f}")
print(f"Donor binding (rough): {binding_meV:.1f} meV")
print(f"Donors: {ND:.1e} cm^-3; acceptors: {NA:.1e} cm^-3")
print(f"Masses (rough): transverse {mt:.2f}, longitudinal {ml:.2f} m0; valleys {valleys}")
print(f"Thermal energy kT: {kT_meV:.4f} meV; Ed/kT: {Ed:.3f}")
print(f"Zeeman splitting g muB B: {g*muB*B/e*1e3:.4f} meV")
print(f"x: {x:.4f}; cosh x: {np.cosh(x):.4f}")
print(f"Band density of states Nc: {Nc:.4e} cm^-3")
print(f"K, zero field: {K_zero:.5e} cm^-3")
print(f"K, equal g in field: {K_field:.5e} cm^-3")
print(f"K of spin channel along field: {channel_K[0]:.5e} cm^-3")
print(f"K of spin channel against field: {channel_K[1]:.5e} cm^-3")
print(f"Polarization: free {P_free:.4f}, bound {P_bound:.4f}")
print(f"Free density, zero field: {n_zero:.5e} cm^-3")
print(f"Free density, equal g in field: {n_field:.5e} cm^-3")
print(f"Free density, only free spins split: {n_free_only:.5e} cm^-3")
print(f"Free density, only bound spins split: {n_bound_only:.5e} cm^-3")
print(f"K ratio, only free spins split: {K_free_only/K_zero:.4f}")
print(f"K ratio, only bound spins split: {K_bound_only/K_zero:.4f}")
print(f"Chemical potential from band edge, zero field: {eta_zero*kT_meV:.4f} meV")
print(f"Chemical potential from band edge, in field: {eta_field*kT_meV:.4f} meV")
print(f"Chemical potential shift: {(eta_field-eta_zero)*kT_meV:.4f} meV")
print(f"Test with g_free={g_free:.0f}, g_bound={g_bound:.0f}: dlnK/dB {slope:.5f} 1/T")
print(f"Same test, moments: free {moment_free/muB:.4f}, bound {moment_bound/muB:.4f} muB")
print(f"Spin factor: many orbitals {factor_orbitals:.4f}, spin-orbit {factor_mixed:.4f}")
print(f"Degeneracy measure n/Nc: {n_field/Nc:.2e}")
print(f"Dense contrast n=Nc: K(field)/K(zero) {dense_field/dense_zero:.4f}")
print(f"Landau factor, 2 valleys along field: {landau[0]:.4f}")
print(f"Landau factor, 4 valleys across field: {landau[1]:.4f}")
print(f"Landau factor, valley average: {landau_factor:.4f}")
print(f"Donor radius estimate: {radius*1e9:.2f} nm")
print(f"Diamagnetic shift if donor were isotropic: {diamagnetic/e*1e3:.4f} meV; K factor {diamagnetic_factor:.4f}")
print(f"Combined orbital K factor estimate: {landau_factor*diamagnetic_factor:.3f}")
print(f"Assumed g mismatch: {g_mismatch:.1e}; fractional K change {mismatch_change:.1e}")
print(f"Excited donor orbitals: {excited_orbitals} at {excited_gap_meV:.1f} meV (rough)")
print(f"Excited-to-ground donor population: {excited_weight:.4f}")
print(f"Second-electron binding (rough): {pair_binding_meV:.1f} meV")
print(f"Doubly occupied/neutral donors: {pair_ratio:.1e}")
print(f"Donor overlap measure ND^(1/3)*radius: {overlap:.4f}")
print(f"Relative permittivity (rough): {permittivity:.1f}")
print(f"Radius of sphere holding one acceptor on average: {charge_distance*1e9:.0f} nm")
print(f"Coulomb energy: {coulomb_meV:.3f} meV; over kT: {coulomb_meV/kT_meV:.3f}")
print(f"Temperature rise matching one Zeeman factor: {equivalent_dT*1e3:.1f} mK")
print("verified")
```

Output:

```
Temperature: 20.0 K; field: 10.0 T; common g: 2.0
Donor binding (rough): 45.0 meV
Donors: 1.0e+15 cm^-3; acceptors: 1.0e+13 cm^-3
Masses (rough): transverse 0.19, longitudinal 0.92 m0; valleys 6
Thermal energy kT: 1.7235 meV; Ed/kT: 26.110
Zeeman splitting g muB B: 1.1577 meV
x: 0.3359; cosh x: 1.0569
Band density of states Nc: 4.7232e+17 cm^-3
K, zero field: 1.08069e+06 cm^-3
K, equal g in field: 1.08069e+06 cm^-3
K of spin channel along field: 1.08069e+06 cm^-3
K of spin channel against field: 1.08069e+06 cm^-3
Polarization: free 0.3238, bound 0.3238
Free density, zero field: 1.06988e+08 cm^-3
Free density, equal g in field: 1.06988e+08 cm^-3
Free density, only free spins split: 1.13079e+08 cm^-3
Free density, only bound spins split: 1.01225e+08 cm^-3
K ratio, only free spins split: 1.0569
K ratio, only bound spins split: 0.9461
Chemical potential from band edge, zero field: -38.2751 meV
Chemical potential from band edge, in field: -38.3705 meV
Chemical potential shift: -0.0954 meV
Test with g_free=2, g_bound=1: dlnK/dB 0.00808 1/T
Same test, moments: free 0.3238, bound 0.0832 muB
Spin factor: many orbitals 1.0569, spin-orbit 1.0343
Degeneracy measure n/Nc: 2.27e-10
Dense contrast n=Nc: K(field)/K(zero) 0.9764
Landau factor, 2 valleys along field: 0.6217
Landau factor, 4 valleys across field: 0.9000
Landau factor, valley average: 0.8073
Donor radius estimate: 1.81 nm
Diamagnetic shift if donor were isotropic: 0.0558 meV; K factor 1.0329
Combined orbital K factor estimate: 0.834
Assumed g mismatch: 1.0e-03; fractional K change 5.4e-05
Excited donor orbitals: 5 at 12.0 meV (rough)
Excited-to-ground donor population: 0.0047
Second-electron binding (rough): 2.0 meV
Doubly occupied/neutral donors: 3.2e-10
Donor overlap measure ND^(1/3)*radius: 0.0181
Relative permittivity (rough): 11.7
Radius of sphere holding one acceptor on average: 288 nm
Coulomb energy: 0.427 meV; over kT: 0.248
Temperature rise matching one Zeeman factor: 40.2 mK
verified
```
